# Why separation-dependent electron interactions do not shift long-wavelength cyclotron resonance: test program

```python
"""Kohn's theorem for cyclotron resonance.
Result under test: N electrons of one parabolic mass m in a field B, with any
interaction u(r_i-r_j), absorb uniform light only at hbar*omega_c, omega_c=eB/m.
Pi = p+eA is the kinetic momentum, P its sum over electrons, P+ = Px+iPy.
Landau orbitals carry n cyclotron quanta and g guiding-centre quanta.
In the few-electron model, lengths are in l_B=sqrt(hbar/eB) and energies in
hbar*omega_c; 'coupling' is e^2/(4 pi eps0 eps l_B) in that energy unit.
"""
from collections import defaultdict
from functools import lru_cache
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

# ---------- symbolic commutator of kinetic energy and kinetic momentum ----------
x, y = sp.symbols("x y", real=True)
hb, ch, field, mass_s = sp.symbols("hbar e B m", positive=True)
wave = sp.Function("f")(x, y)


def pi_x(f):
    return -sp.I * hb * sp.diff(f, x) - ch * field * y / 2 * f


def pi_y(f):
    return -sp.I * hb * sp.diff(f, y) + ch * field * x / 2 * f


def pi_plus(f):
    return pi_x(f) + sp.I * pi_y(f)


def kinetic(f):
    return (pi_x(pi_x(f)) + pi_y(pi_y(f))) / (2 * mass_s)


assert sp.expand(pi_x(pi_y(wave)) - pi_y(pi_x(wave))
                 + sp.I * hb * ch * field * wave) == 0
assert sp.expand(kinetic(pi_plus(wave)) - pi_plus(kinetic(wave))
                 - hb * ch * field / mass_s * pi_plus(wave)) == 0

# ---------- GaAs quantum well, rough typical parameters ----------
e, hbar, m0, eps0, c = (const.e, const.hbar, const.m_e, const.epsilon_0, const.c)
meV = 1e-3 * e
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
B, density, mobility, temperature = 5.0, 3e15, 100.0, 4.2
well_width, gap_eV, phonon_meV, substrate_index = 20e-9, 1.52, 36.0, 3.6
grating_period = 1e-6
m = mass_ratio * m0
omega_c = e * B / m
E_c = hbar * omega_c
l_B = np.sqrt(hbar / (e * B))
E_coulomb = e**2 / (4 * np.pi * eps0 * eps_static * l_B)
coupling = E_coulomb / E_c
E_well = (hbar * np.pi / well_width)**2 / (2 * m)
E_gap = gap_eV * e


def two_band_energy(parabolic_energy):
    """Solve E(1+E/E_gap) = parabolic energy."""
    return E_gap / 2 * (np.sqrt(1 + 4 * parabolic_energy / E_gap) - 1)


# ---------- three electrons: orbitals and Fourier matrix elements ----------
N_CYC, N_GUIDE = 5, 10
orbitals = [(s, n, g) for s in range(2) for n in range(N_CYC)
            for g in range(N_GUIDE)]
species, cyc, guide = np.array(orbitals).T
size = 120
off = np.sqrt(np.arange(1, size) / 2)
position, vectors = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
nodes, weights = np.polynomial.legendre.leggauss(48)
k_grid, k_weight = 4 * (nodes + 1), 4 * weights
low = vectors[:N_GUIDE]
plane = np.stack([(low * np.exp(1j * k * position)) @ low.T for k in k_grid], -1)
rho = plane[cyc[:, None], cyc] * plane[guide[:, None], guide]
rho = rho * (species[:, None] == species)[..., None]
identity = np.eye(len(orbitals))


def coulomb_element(i, j, k, l):
    return ((rho[i, k] * k_weight) * rho[j, l].conj()).sum(-1).real


# two lowest orbitals: mean 1/r for a relative Gaussian of variance 2 per axis
r_grid, r_weight = 10 * (nodes + 1), 10 * weights
direct_mean = np.sum(r_weight * np.exp(-r_grid**2 / 4) / 2)
assert abs(coulomb_element(0, 0, 0, 0) - direct_mean) < 1e-8


@lru_cache(None)
def sector(balance, max_quanta, number_b):
    """Determinants with fixed sum(g-n), limited sum(n), number_b of species 1."""
    pool = range(len(orbitals) if number_b else len(orbitals) // 2)
    found = []
    for det in combinations(pool, 3):
        a, b, d = (orbitals[q] for q in det)
        quanta = a[1] + b[1] + d[1]
        if (quanta <= max_quanta and a[2] + b[2] + d[2] - quanta == balance
                and a[0] + b[0] + d[0] == number_b):
            found.append(det)
    return found


def embed(basis, pair_element):
    """Many-electron matrix of a pair operator, grouped by the third electron."""
    matrix = np.zeros((len(basis), len(basis)))
    groups = defaultdict(list)
    for row, det in enumerate(basis):
        for pos, spectator in enumerate(det):
            rest = det[:pos] + det[pos + 1:]
            groups[spectator].append((row, rest[0], rest[1], (-1)**pos))
    for group in groups.values():
        rows, i, j, sign = np.array(group).T
        a, b = i[:, None], j[:, None]
        block = pair_element(a, b, i, j) - pair_element(a, b, j, i)
        matrix[np.ix_(rows, rows)] += block * np.outer(sign, sign)
    return matrix


@lru_cache(None)
def interaction(balance, max_quanta, number_b):
    return embed(sector(balance, max_quanta, number_b), coulomb_element)


def one_body(basis, h):
    def element(i, j, k, l):
        return (h[i, k] * identity[j, l] + identity[i, k] * h[j, l]) / 2
    return embed(basis, element)


def raising(initial, final, species_weight):
    """Sum of cyclotron raising operators, weighted by species."""
    index = {det: row for row, det in enumerate(final)}
    matrix = np.zeros((len(final), len(initial)))
    for col, det in enumerate(initial):
        for old in det:
            new = old + N_GUIDE
            if new in det:
                continue
            crossed = sum(old < q < new for q in det)
            target = tuple(sorted([q for q in det if q != old] + [new]))
            matrix[index[target], col] += ((-1)**crossed * np.sqrt(cyc[old] + 1)
                                          * species_weight[species[old]])
    return matrix


ladder = np.arange(N_CYC) + 0.5


def spectrum(strength, levels=(ladder, ladder), number_b=0, velocity=(1, 1),
             impurity=0.0, quanta=3):
    """Transition energies and normalised strengths from the lowest state."""
    h = np.diag(np.array(levels)[species, cyc])
    if impurity:
        # Gaussian impurity of standard width l_B at the origin
        radial = k_weight * k_grid * np.exp(-k_grid**2 / 2)
        balance = guide - cyc
        h = h + impurity * (rho @ radial).real * (balance[:, None] == balance)
    initial, final = sector(6, quanta, number_b), sector(5, quanta + 1, number_b)
    H_i = one_body(initial, h) + strength * interaction(6, quanta, number_b)
    H_f = one_body(final, h) + strength * interaction(5, quanta + 1, number_b)
    E_i, psi_i = np.linalg.eigh(H_i)
    E_f, psi_f = np.linalg.eigh(H_f)
    amplitude = psi_f.T @ (raising(initial, final, velocity) @ psi_i[:, 0])
    power = amplitude**2
    return E_f - E_i[0], power / power.sum(), E_i[0]


def weight_near(gaps, power, lines, window):
    near = np.min(np.abs(gaps[:, None] - np.array(lines)), axis=1) < window
    return power[near].sum()


# operator identity: the interaction commutes with total P+, not with one species
first, last = sector(6, 3, 0), sector(5, 4, 0)
P_plus = raising(first, last, (1, 1))
U_i, U_f = interaction(6, 3, 0), interaction(5, 4, 0)
commutator_error = np.abs(U_f @ P_plus - P_plus @ U_i).max()
assert commutator_error < 1e-9 and np.abs(U_i).max() > 0.1
part = raising(sector(6, 2, 1), sector(5, 3, 1), (1, 0))
part_error = np.abs(interaction(5, 3, 1) @ part - part @ interaction(6, 2, 1)).max()
assert part_error > 1e-3

kohn_rows = []
for factor in (0.0, 0.5, 1.0, 2.0):
    gaps, power, E_low = spectrum(factor * coupling)
    assert weight_near(gaps, power, [1.0], 1e-8) > 1 - 1e-9
    kohn_rows.append((factor, E_low - 1.5, gaps @ power))
    if factor == 1.0:
        nearby_levels = int(np.sum((gaps > 0.5) & (gaps < 1.5)))
assert kohn_rows[2][1] > 0.1

# control 1: two masses, one electron in three heavier
mass_factor = 1.25
two_levels = (ladder, ladder / mass_factor)
two_velocity = (1, 1 / mass_factor)
bare = [1.0, 1 / mass_factor]
gaps, power, _ = spectrum(0, two_levels, 1, two_velocity)
assert weight_near(gaps, power, bare, 1e-8) > 1 - 1e-9
gaps2, power2, _ = spectrum(coupling, two_levels, 1, two_velocity)
moved_two_mass = 1 - weight_near(gaps2, power2, bare, 1e-3)
assert moved_two_mass > 0.1
top_lines = np.argsort(power2)[::-1][:3]
gaps_small, power_small, _ = spectrum(coupling, two_levels, 1, two_velocity, quanta=2)
strongest_small = gaps_small[np.argmax(power_small)]

# control 2: impurity
impurity_depth = -0.3
gaps3, power3, _ = spectrum(coupling, impurity=impurity_depth)
moved_impurity = 1 - weight_near(gaps3, power3, [1.0], 1e-3)
assert moved_impurity > 0.1

# control 3: two-band levels of the GaAs well
band_levels = two_band_energy(E_well + ladder * E_c) / E_c
bare_band = band_levels[1] - band_levels[0]
gaps, power, _ = spectrum(0, (band_levels, band_levels))
assert abs(gaps @ power - bare_band) < 1e-8
gaps, power, _ = spectrum(coupling, (band_levels, band_levels))
band_interaction_shift = gaps @ power - bare_band
assert abs(band_interaction_shift) > 1e-6

# ---------- classical driven electrons, units m=e=B=1 ----------
count, drive, drive_frequency = 5, 0.1, 0.7
rng = np.random.default_rng(4)
start = 2.5 * np.exp(2j * np.pi * np.arange(count) / count)
speed = 0.5 * (rng.normal(size=count) + 1j * rng.normal(size=count))


def motion(t, state):
    r, v = state[:count], state[count:]
    d = r[:, None] - r
    distance = np.abs(d) + np.eye(count)
    force = (d / distance**3).sum(1)
    return np.concatenate([v, 1j * v - drive * np.exp(1j * drive_frequency * t)
                           + force])


times = np.linspace(0, 30, 301)
run = solve_ivp(motion, (0, 30), np.concatenate([start, speed]).astype(complex),
                method="DOP853", t_eval=times, rtol=1e-10, atol=1e-11)
assert run.success
velocity_t = run.y[count:]
free_turn = np.exp(1j * times)
driven = -drive * (np.exp(1j * drive_frequency * times) - free_turn) / (
    1j * (drive_frequency - 1))
total_error = np.abs(velocity_t.sum(0) - speed.sum() * free_turn
                     - count * driven).max()
single_error = np.abs(velocity_t[0] - speed[0] * free_turn - driven).max()
assert total_error < 1e-6 and single_error > 0.1

# ---------- sizes of neglected effects ----------
line_01 = two_band_energy(E_well + 1.5 * E_c) - two_band_energy(E_well + 0.5 * E_c)
line_12 = two_band_energy(E_well + 2.5 * E_c) - two_band_energy(E_well + 1.5 * E_c)

alpha = (e**2 / (4 * np.pi * eps0 * hbar) * (1 / eps_high - 1 / eps_static)
         * np.sqrt(m / (2 * phonon_meV * meV)))
angle, angle_weight = np.pi / 4 * (nodes + 1), np.pi / 4 * weights
q = np.tan(angle)[:, None]


def polaron_energy(k):
    """Second-order energy per alpha; phonon energy 1, kinetic energy k^2."""
    integrand = (1 + q**2) / (q**2 - 2 * k * q * nodes + 1)
    return -(angle_weight @ integrand @ weights) / np.pi


curvature = (polaron_energy(0) - polaron_energy(0.05)) / 0.05**2
assert abs(curvature * 6 - 1) < 0.005
polaron_mass_change = 1 / (1 - alpha / 6) - 1

tau = mobility * m / e
Z0 = 1 / (eps0 * c)
gamma_rad = Z0 * density * e**2 / (m * (1 + substrate_index))
width_formula = 2 * (gamma_rad + 1 / tau)
detuning = np.linspace(-5, 5, 200001) * width_formula
sigma = density * e**2 / m / (1 / tau + 1j * detuning)
sheet_field = 2 / (1 + substrate_index + Z0 * sigma)
absorbed = sigma.real * np.abs(sheet_field)**2
half = detuning[absorbed >= absorbed.max() / 2]
assert abs((half[-1] - half[0]) / width_formula - 1) < 1e-3
assert abs(detuning[np.argmax(absorbed)]) < 1e-3 * width_formula

q_grating = 2 * np.pi / grating_period
eps_mean = (eps_static + 1) / 2
plasma_sq = density * e**2 * q_grating / (2 * m * eps0 * eps_mean)
# fluid variables: relative density change, q*v_x, q*v_y; time unit 1/omega_c
fluid = np.array([[0, -1j, 0], [-1j * plasma_sq / omega_c**2, 0, -1], [0, 1, 0]])
fluid_mode = np.abs(np.linalg.eigvals(fluid).imag).max() * omega_c
magnetoplasmon = np.sqrt(omega_c**2 + plasma_sq)
assert abs(fluid_mode / magnetoplasmon - 1) < 1e-10
wavelength = 2 * np.pi * c / omega_c
q_light = 2 * np.pi * substrate_index / wavelength
assert q_grating > 10 * q_light

# ---------- output ----------
print("GaAs WELL, ROUGH TYPICAL INPUTS")
print(f"mass {mass_ratio} m0; static eps {eps_static}; high-freq eps {eps_high}")
print(f"B {B:.1f} T; density {density/1e4:.1e} cm^-2; T {temperature} K")
print(f"mobility {mobility*1e4:.1e} cm2/Vs; well width {well_width*1e9:.0f} nm")
print(f"gap {gap_eV} eV; LO phonon {phonon_meV} meV; index {substrate_index}")
print("RESONANCE AND INTERACTION SCALE")
print(f"hbar omega_c = {E_c/meV:.3f} meV; frequency = {omega_c/2/np.pi/1e12:.3f} THz")
print(f"vacuum wavelength = {wavelength*1e6:.1f} um; l_B = {l_B*1e9:.2f} nm")
print(f"Coulomb energy at l_B = {E_coulomb/meV:.3f} meV; ratio = {coupling:.3f}")
print(f"filling factor = {density*const.h/(e*B):.3f}")
print(f"light wavenumber in GaAs times l_B = {q_light*l_B:.2e}")
print("THREE ELECTRONS, ENERGIES IN hbar omega_c")
print(f"basis sizes: initial {len(first)}, final {len(last)}")
print(f"largest element of [U,P+] (scaled) = {commutator_error:.1e}")
print(f"same for P+ of one species only = {part_error:.3f}")
for factor, E_int, line in kohn_rows:
    print(f"coupling x{factor:.1f}: energy above free {E_int:.4f}, line {line:.8f}")
print(f"final levels between 0.5 and 1.5 at coupling x1: {nearby_levels}")
print("CONTROLS, ENERGIES IN hbar omega_c")
print(f"two masses, ratio {mass_factor}: free lines {bare[0]:.3f}, {bare[1]:.3f}")
for t in top_lines:
    print(f"  interacting line {gaps2[t]:.4f}, share of strength {power2[t]:.4f}")
print(f"  strongest line in smaller basis = {strongest_small:.4f}")
print(f"  strength moved over 0.001 from free lines = {moved_two_mass:.4f}")
print(f"impurity depth {impurity_depth}, width l_B: strongest line "
      f"{gaps3[np.argmax(power3)]:.4f}")
print(f"  strength moved over 0.001 from 1 = {moved_impurity:.4f}")
print(f"two-band levels: free line {bare_band:.6f}")
print(f"  shift of mean line by interaction = {band_interaction_shift:.2e}")
print("CLASSICAL DRIVEN ELECTRONS, UNITS m=e=B=1")
print(f"{count} electrons, drive {drive}, drive frequency {drive_frequency}")
print(f"largest error of closed law for total velocity = {total_error:.1e}")
print(f"largest departure of one electron from free law = {single_error:.3f}")
print("NEGLECTED EFFECTS IN THE GaAs WELL, TAKEN WITH HARD WALLS")
print(f"hard-wall confinement energy = {E_well/meV:.2f} meV")
print(f"spacing to second subband = {3*E_well/meV:.2f} meV")
print(f"zero-field Fermi energy = {density*np.pi*hbar**2/m/meV:.2f} meV")
print(f"thermal energy kT = {const.k*temperature/meV:.3f} meV")
print(f"two-band line 0->1 = {line_01/meV:.3f} meV ({100*(line_01/E_c-1):.2f} %)")
print(f"two-band line 1->2 = {line_12/meV:.3f} meV ({100*(line_12/E_c-1):.2f} %)")
print(f"polaron alpha = {alpha:.4f}; bulk mass change = {100*polaron_mass_change:.2f} %")
print(f"scattering time = {tau*1e12:.1f} ps; full width = {2*hbar/tau/meV:.4f} meV")
print(f"radiative full width = {2*hbar*gamma_rad/meV:.4f} meV")
print(f"total full width = {hbar*width_formula/meV:.4f} meV")
print(f"grating period {grating_period*1e6:.1f} um; layer at surface, mean eps {eps_mean:.2f}")
print(f"plasmon energy there = {hbar*np.sqrt(plasma_sq)/meV:.3f} meV")
print(f"magnetoplasmon = {hbar*magnetoplasmon/meV:.3f} meV "
      f"({100*(magnetoplasmon/omega_c-1):.1f} % above omega_c)")
print("all good")
```

Output:

```
GaAs WELL, ROUGH TYPICAL INPUTS
mass 0.067 m0; static eps 12.9; high-freq eps 10.9
B 5.0 T; density 3.0e+11 cm^-2; T 4.2 K
mobility 1.0e+06 cm2/Vs; well width 20 nm
gap 1.52 eV; LO phonon 36.0 meV; index 3.6
RESONANCE AND INTERACTION SCALE
hbar omega_c = 8.639 meV; frequency = 2.089 THz
vacuum wavelength = 143.5 um; l_B = 11.47 nm
Coulomb energy at l_B = 9.729 meV; ratio = 1.126
filling factor = 2.481
light wavenumber in GaAs times l_B = 1.81e-03
THREE ELECTRONS, ENERGIES IN hbar omega_c
basis sizes: initial 146, final 246
largest element of [U,P+] (scaled) = 1.8e-15
same for P+ of one species only = 0.222
coupling x0.0: energy above free 0.0000, line 1.00000000
coupling x0.5: energy above free 0.4899, line 1.00000000
coupling x1.0: energy above free 0.9584, line 1.00000000
coupling x2.0: energy above free 1.8430, line 1.00000000
final levels between 0.5 and 1.5 at coupling x1: 12
CONTROLS, ENERGIES IN hbar omega_c
two masses, ratio 1.25: free lines 1.000, 0.800
  interacting line 0.8379, share of strength 0.3634
  interacting line 1.0239, share of strength 0.3458
  interacting line 1.0270, share of strength 0.1955
  strongest line in smaller basis = 0.8384
  strength moved over 0.001 from free lines = 1.0000
impurity depth -0.3, width l_B: strongest line 0.9825
  strength moved over 0.001 from 1 = 1.0000
two-band levels: free line 0.971456
  shift of mean line by interaction = -2.93e-04
CLASSICAL DRIVEN ELECTRONS, UNITS m=e=B=1
5 electrons, drive 0.1, drive frequency 0.7
largest error of closed law for total velocity = 4.0e-10
largest departure of one electron from free law = 0.643
NEGLECTED EFFECTS IN THE GaAs WELL, TAKEN WITH HARD WALLS
hard-wall confinement energy = 14.03 meV
spacing to second subband = 42.09 meV
zero-field Fermi energy = 10.72 meV
thermal energy kT = 0.362 meV
two-band line 0->1 = 8.393 meV (-2.85 %)
two-band line 1->2 = 8.304 meV (-3.88 %)
polaron alpha = 0.0716; bulk mass change = 1.21 %
scattering time = 38.1 ps; full width = 0.0346 meV
radiative full width = 0.1360 meV
total full width = 0.1706 meV
grating period 1.0 um; layer at surface, mean eps 6.95
plasmon energy there = 5.283 meV
magnetoplasmon = 10.127 meV (17.2 % above omega_c)
all good
```
